# Kohler's resistivity bound from symmetry and positivity of collisions: test program

```python
"""Kohler's variational resistivity at zero magnetic field.

Result under test: for f = f0 + w*phi, w = -df0/dE, the quotient
    Q[phi] = <phi, L phi> / <phi, X>^2,   X = q v_x w,
is never below the resistivity of the Boltzmann equation L phi = E X, and
equals it for the exact solution. L is the linearized collision operator.

Symbols: phi = cos(theta)*chi(E); g = density of states per spin; N = phonon
occupation; a0, a1 = angular averages of the phonon coupling with weights 1
and cos(angle). Internal units: eV, nm, hbar = 1, carrier charge = 1.
The parameters are round values in the rough regime of a conducting amorphous
indium-oxide film; they are model inputs, not measured results.
"""
from types import SimpleNamespace
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn, spherical_yn

# ---------- model inputs ----------
temperature = 300.0       # K
mass_ratio = 0.20         # effective mass / electron mass
density = 0.020           # nm^-3
eps_static, eps_inf = 9.0, 4.0
phonon = 0.050            # eV
disorder = 0.040          # eV^2 nm^3, white-noise potential strength
thickness = 50.0          # nm
nonparabolicity = 0.30    # 1/eV
field_B = 10.0            # T

mass = mass_ratio * sc.m_e
h2m = sc.hbar**2 / (2 * mass) / sc.e * 1e18      # eV nm^2
kT = sc.k * temperature / sc.e
e2 = sc.e / sc.epsilon_0 * 1e9                   # e^2/eps0 in eV nm
N = 1 / np.expm1(phonon / kT)
sigma_unit = sc.e**2 / sc.hbar * 1e9             # S/m per internal unit
rho_unit = 1e5 / sigma_unit                      # mOhm cm per internal unit


def wave(E):
    return np.sqrt(E / h2m)


def dos(E):
    return wave(E) / (4 * np.pi**2 * h2m)


def carriers(mu):
    return quad(lambda k: k**2 / np.pi**2 * expit((mu - h2m * k**2) / kT),
                0, 3.5, epsabs=1e-13, epsrel=1e-11, limit=200)[0]


mu_chem = brentq(lambda m: carriers(m) - density, -0.3, 0.5, xtol=1e-13)


def slope(k):
    x = (mu_chem - h2m * k**2) / kT
    return k**2 / np.pi**2 * expit(x) * expit(-x) / kT


compressibility = quad(slope, 0, 3.5, epsabs=1e-13, limit=200)[0]
kappa2_static = e2 * compressibility / eps_static
kappa2_inf = e2 * compressibility / eps_inf
coupling = 0.5 * e2 * phonon * (1 / eps_inf - 1 / eps_static)
cosines, cos_weights = leggauss(64)


def phonon_strength(q2, kappa2):
    return coupling * q2 / (q2 + kappa2)**2


def phonon_kernels(k1, k2, kappa2):
    q2 = (k1**2 + k2**2)[..., None] - 2 * (k1 * k2)[..., None] * cosines
    b = phonon_strength(q2, kappa2)
    return b @ cos_weights / 2, (b * cosines) @ cos_weights / 2


def coulomb_angle_integral(k):
    q2 = 2 * np.asarray(k)[..., None]**2 * (1 - cosines)
    return ((1 - cosines) / (q2 + kappa2_static)**2) @ cos_weights


def make_grid(nodes, rungs=18):
    """Energies x + n*phonon; the phonon couples neighbours in n only."""
    s, ws = leggauss(nodes)
    s, ws = (s + 1) / 2, ws / 2
    G = SimpleNamespace(wt=(2 * phonon * s * ws)[:, None])
    G.E = (phonon * s**2)[:, None] + phonon * np.arange(rungs)
    G.k, G.g = wave(G.E), dos(G.E)
    G.v = 2 * h2m * G.k
    G.f = expit((mu_chem - G.E) / kT)
    G.hole = expit((G.E - mu_chem) / kT)
    G.w = G.f * G.hole / kT
    up = G.E + phonon
    G.g_up, G.f_up = dos(up), expit((mu_chem - up) / kT)
    G.w_up = G.f_up * expit((up - mu_chem) / kT) / kT
    G.screened = phonon_kernels(G.k, wave(up), kappa2_inf)
    G.bare = phonon_kernels(G.k, wave(up), 0.0)
    G.impurity = (np.pi * density * (e2 / eps_static)**2 * G.g
                  * coulomb_angle_integral(G.k))
    G.short = 2 * np.pi * disorder * G.g
    return G


def current(G, chi):
    return 2 / 3 * np.sum(G.wt * G.g * G.v * G.w * chi)


def boltzmann(G, elastic, kernels, cyclotron=0.0):
    """Solve from separate out- and in-scattering rates, unit field."""
    a0, a1 = kernels
    out = elastic + 2 * np.pi * (N + G.f_up) * G.g_up * a0
    out[:, 1:] += (2 * np.pi * (N + 1 - G.f[:, :-1])
                   * G.g[:, :-1] * a0[:, :-1])
    from_above = (2 * np.pi * G.g_up * a1 * (N + 1 - G.f)
                  * G.w_up / G.w)[:, :-1]
    from_below = (2 * np.pi * G.g[:, :-1] * a1[:, :-1]
                  * (N + G.f[:, 1:]) * G.w[:, :-1] / G.w[:, 1:])
    n = G.E.shape[1]
    i = np.arange(n)
    matrix = np.zeros((len(G.E), n, n), dtype=complex)
    matrix[:, i, i] = out + 1j * cyclotron
    matrix[:, i[:-1], i[1:]] = -from_above
    matrix[:, i[1:], i[:-1]] = -from_below
    chi = np.linalg.solve(matrix, G.v[..., None].astype(complex))[..., 0]
    return chi if cyclotron else chi.real


def dissipation(G, elastic, kernels, a, b):
    """Symmetric form <a, L b> from equilibrium pair exchange rates."""
    a0, a1 = (x[:, :-1] for x in kernels)
    lo, hi = np.s_[:, :-1], np.s_[:, 1:]
    pair = G.g[lo] * G.g[hi] * G.f[lo] * G.hole[hi] * N
    bond = (a0 * (a[lo] * b[lo] + a[hi] * b[hi])
            - a1 * (a[lo] * b[hi] + a[hi] * b[lo]))
    return 2 / 3 * (np.sum(G.wt * G.g * G.w * elastic * a * b)
                    + 2 * np.pi / kT * np.sum(G.wt * pair * bond))


def quotient(G, elastic, kernels, chi):
    return dissipation(G, elastic, kernels, chi, chi) / current(G, chi)**2


# ---------- nonlinear collision term, differentiated numerically ----------
rng = np.random.default_rng(4)
levels = rng.uniform(-1.5, 1.5, 7)               # in units of kT
sym = rng.uniform(0.2, 1.0, (7, 7))
sym = sym + sym.T
np.fill_diagonal(sym, 0)
rates = sym * np.exp((levels[:, None] - levels[None, :]) / 2)
f_eq = expit(-levels)


def collision(f, W):
    return (1 - f) * (W.T @ f) - f * (W @ (1 - f))


def numerical_operator(W):
    h = 1e-5
    cols = [(collision(f_eq + h * d, W) - collision(f_eq - h * d, W))
            / (2 * h) for d in np.eye(7)]
    return -np.array(cols).T * (f_eq * (1 - f_eq))


L_small = numerical_operator(rates)
eigen = np.linalg.eigvalsh((L_small + L_small.T) / 2)
asymmetry = np.abs(L_small - L_small.T).max()
assert asymmetry < 1e-8
assert abs(eigen[0]) < 1e-8 and eigen[1] > 1e-3
trial = rng.normal(size=7)
exchange = f_eq[:, None] * (1 - f_eq)[None, :] * rates
square_sum = 0.5 * np.sum(exchange * (trial[:, None] - trial)**2)
assert abs(trial @ L_small @ trial / square_sum - 1) < 1e-7
L_broken = numerical_operator(rates * rng.uniform(0.3, 1.7, (7, 7)))
broken_asymmetry = np.abs(L_broken - L_broken.T).max()
assert broken_asymmetry > 1e-2

# ---------- angular reduction against a direct double-sphere average ------
c, wc = leggauss(32)
az = 2 * np.pi * np.arange(48) / 48
c1, c2, az3 = c[:, None, None], c[None, :, None], az[None, None, :]
cos_between = c1 * c2 + np.sqrt((1 - c1**2) * (1 - c2**2)) * np.cos(az3)
k1, k2, amp1, amp2 = 0.7, 0.9, 1.3, -0.4
strength = phonon_strength(k1**2 + k2**2 - 2 * k1 * k2 * cos_between,
                           kappa2_inf)
direct_angle = np.einsum('i,j,ijk->', wc, wc, strength
                         * (amp1 * c1 - amp2 * c2)**2) / (4 * 48)
t0, t1 = phonon_kernels(np.array(k1), np.array(k2), kappa2_inf)
reduced = (t0 * (amp1**2 + amp2**2) - 2 * t1 * amp1 * amp2) / 3
assert abs(direct_angle / reduced - 1) < 1e-7

# ---------- film: exact solution and bounds ----------
G = make_grid(28)
drude = current(G, G.v / 0.04) / (density * 2 * h2m / 0.04)
assert abs(drude - 1) < 1e-6
elastic = G.impurity + G.short
model = (elastic, G.screened)
exact = boltzmann(G, *model)
sigma = current(G, exact)
rho = 1 / sigma
fine = make_grid(44)
rho_fine = 1 / current(fine, boltzmann(fine, fine.impurity + fine.short,
                                       fine.screened))
assert abs(rho_fine / rho - 1) < 1e-5
attained = quotient(G, *model, exact) / rho - 1
assert abs(attained) < 1e-8
lowest_random = np.inf
for _ in range(200):
    coeff = rng.normal(size=4)
    shape = 1 + 0.5 * np.polyval(coeff, (G.E - mu_chem) / (5 * kT))
    lowest_random = min(lowest_random,
                        quotient(G, *model, exact * shape) / rho)
assert lowest_random >= 1 - 1e-9

basis = [G.k * ((G.E - mu_chem) / (4 * kT))**m for m in range(6)]
S = np.array([[dissipation(G, *model, a, b) for b in basis] for a in basis])
X = np.array([current(G, b) for b in basis])
ritz = np.array([1 / (X[:m] @ np.linalg.solve(S[:m, :m], X[:m]))
                 for m in range(1, 7)])
assert np.all(ritz >= rho * (1 - 1e-9))
assert np.all(np.diff(ritz) <= 1e-9 * rho)
assert ritz[-1] / rho - 1 < 3e-3

# exact gap for the rigidly displaced distribution, chi proportional to k
delta = G.k * sigma / current(G, G.k) - exact
gap = dissipation(G, *model, delta, delta) / sigma**2
assert abs(gap - (ritz[0] - rho)) < 1e-7 * rho

# trial shaped by elastic scattering alone: direct value and quotient
shape_el = G.v / elastic
direct_error = 1 / current(G, shape_el) / rho - 1
quotient_error = quotient(G, *model, shape_el) / rho - 1
assert direct_error < 0 < quotient_error < abs(direct_error)

# separate mechanisms
zero = np.zeros_like(G.E)
no_phonon = (zero, zero)
parts = [(G.impurity, no_phonon), (G.short, no_phonon), (zero, G.screened)]
rho_parts = [1 / current(G, boltzmann(G, *p)) for p in parts]
q_parts = [quotient(G, *p, G.k) for p in parts]
assert sum(rho_parts) <= rho
assert abs(sum(q_parts) / ritz[0] - 1) < 1e-10

# momentum-conserving relaxation toward a displaced distribution
gram = np.array([[2 / 3 * np.sum(G.wt * G.g * G.w * a * b) for b in basis]
                 for a in basis])
conserving = gram - np.outer(gram[0], gram[0]) / gram[0, 0]
rho_ee = [1 / (X @ np.linalg.solve(S + s * conserving, X))
          for s in (0.02, 0.2, 20.0)]
assert ritz[-1] < rho_ee[0] < rho_ee[1] < rho_ee[2] < ritz[0]
assert ritz[0] - rho_ee[2] < 0.05 * (ritz[0] - ritz[-1])

# magnetic field: the quotient no longer bounds rho_xx from above for every
# trial; in this parabolic band chi proportional to k still gives a bound
cyclotron = sc.hbar * field_B / mass
chi_B = boltzmann(G, *model, cyclotron)
sigma_B = current(G, chi_B)
rho_B = (1 / sigma_B).real
power = sum(dissipation(G, *model, p, p) for p in (chi_B.real, chi_B.imag))
assert abs(power / abs(sigma_B)**2 / rho_B - 1) < 1e-8
assert rho_B > rho * (1 + 1e-8)
assert quotient(G, *model, exact) < rho_B
small_B = 0.01
sigma_small = current(G, boltzmann(G, *model, sc.hbar * small_B / mass))
hall_factor = ((1 / sigma_small).imag * density * 2 * h2m
               / (sc.hbar * small_B / mass))
assert hall_factor > 0

# ---------- neglected effects ----------
k_F = (3 * np.pi**2 * density)**(1 / 3)
E_F = h2m * k_F**2
width = density * 2 * h2m / sigma
path = 2 * h2m * k_F / width
mobility = sigma * sigma_unit / (density * 1e27 * sc.e) * 1e4
bohr = 8 * np.pi * eps_static * h2m / e2
kappa = np.sqrt(kappa2_static)
ell = np.arange(12)


def transport_section(Z):
    """Transport cross-section of a screened charge from phase shifts."""
    def rhs(r, y):
        u, du = y[:12], y[12:]
        pot = -2 * Z / bohr * np.exp(-kappa * r) / r
        return np.concatenate([du, (ell * (ell + 1) / r**2 + pot
                                    - k_F**2) * u])
    r0, r1 = 1e-3, 18 / kappa
    start = np.concatenate([np.ones(12),
                            (ell + 1) / r0 - Z / (bohr * (ell + 1))])
    y = solve_ivp(rhs, (r0, r1), start, method='DOP853',
                  rtol=1e-10, atol=1e-12).y[:, -1]
    u, du = y[:12], y[12:]
    x = k_F * r1
    j, n = spherical_jn(ell, x), spherical_yn(ell, x)
    dj = j + x * spherical_jn(ell, x, derivative=True)
    dn = n + x * spherical_yn(ell, x, derivative=True)
    shift = np.arctan((du * x * j - k_F * u * dj)
                      / (du * x * n - k_F * u * dn))
    return (4 * np.pi / k_F**2
            * np.sum((ell[:-1] + 1) * np.sin(shift[:-1] - shift[1:])**2))


born_unit = 2 * np.pi * (2 / bohr)**2 * float(coulomb_angle_integral(k_F))
weak = 0.02
weak_ratio = ((transport_section(weak) + transport_section(-weak))
              / (2 * weak**2 * born_unit))
assert abs(weak_ratio - 1) < 5e-3
born_ratio = transport_section(1.0) / born_unit
rho_phase = 1 / current(G, boltzmann(G, born_ratio * G.impurity + G.short,
                                     G.screened))
rho_bare = 1 / current(G, boltzmann(G, elastic, G.bare))
polaron = (e2 / (8 * np.pi) * (1 / eps_inf - 1 / eps_static)
           / np.sqrt(phonon * h2m))
plasma = np.sqrt(e2 * density * 2 * h2m / eps_inf)


def show(label, value, unit='', fmt='.4f'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", temperature, "K", '.0f')
show("effective mass / electron mass", mass_ratio, '', '.2f')
show("carrier and donor density", density * 1e21, "cm^-3", '.2e')
show("static permittivity ratio", eps_static, '', '.1f')
show("high-frequency permittivity ratio", eps_inf, '', '.1f')
show("optical phonon energy", phonon, "eV", '.3f')
show("short-range disorder strength", disorder, "eV^2 nm^3", '.3f')
show("thermal energy kT", kT, "eV", '.5f')
show("chemical potential above band edge", mu_chem, "eV")
show("zero-temperature Fermi energy", E_F, "eV")
show("phonon occupation", N)
show("screening length, static", 1 / kappa, "nm", '.3f')
show("small model: asymmetry of L", asymmetry, '', '.1e')
show("small model: second eigenvalue of L", eigen[1])
show("small model: asymmetry, balance broken", broken_asymmetry)
show("Boltzmann resistivity", rho * rho_unit, "mOhm cm", '.5f')
show("drift mobility", mobility, "cm^2/Vs", '.2f')
show("Hall factor at low field", hall_factor)
show("Hall mobility", hall_factor * mobility, "cm^2/Vs", '.2f')
show("quotient at exact solution, rel. excess", attained, '', '.1e')
show("lowest of 200 random quotients / exact", lowest_random, '', '.6f')
for m, value in enumerate(ritz, 1):
    print(f"bound with {m} terms: {value * rho_unit:.5f} mOhm cm, "
          f"excess {100 * (value / rho - 1):.4f} %")
show("gap formula, 1 term", gap * rho_unit, "mOhm cm", '.6f')
show("elastic trial: direct error", 100 * direct_error, "%", '.3f')
show("elastic trial: quotient error", 100 * quotient_error, "%", '.3f')
for name, r, q in zip(("donors", "disorder", "phonons"), rho_parts, q_parts):
    print(f"{name} alone: exact {r * rho_unit:.5f}, "
          f"1-term bound {q * rho_unit:.5f} mOhm cm")
show("sum of separate resistivities", sum(rho_parts) * rho_unit,
     "mOhm cm", '.5f')
for s, r in zip((0.02, 0.2, 20.0), rho_ee):
    print(f"with conserving rate {s:g} eV/hbar: "
          f"{r * rho_unit:.5f} mOhm cm")
show("magnetic field", field_B, "T", '.0f')
show("rise of rho_xx in that field", 1e6 * (rho_B / rho - 1), "ppm", '.2f')
show("mean free path", path, "nm", '.2f')
show("k_F times mean free path", k_F * path, '', '.2f')
show("bulk interference size without dephasing, 1/(k_F l)^2", 100 / (k_F * path)**2, "%", '.1f')
show("film thickness", thickness, "nm", '.0f')
show("diffuse surfaces, 3l/(8d)", 100 * 3 * path / (8 * thickness),
     "%", '.1f')
show("donor cross-section, phase shifts / Born", born_ratio, '', '.3f')
show("resistivity change from that ratio", 100 * (rho_phase / rho - 1),
     "%", '.1f')
show("resistivity change, unscreened phonons", 100 * (rho_bare / rho - 1),
     "%", '.1f')
show("plasma energy", plasma, "eV", '.3f')
show("nonparabolicity input", nonparabolicity, "1/eV", '.2f')
show("nonparabolic mass rise at E_F", 200 * nonparabolicity * E_F,
     "%", '.1f')
show("polaron mass rise alpha/6, one slow carrier in an empty band", 100 * polaron / 6, "%", '.1f')
print("all tests passed")
```

It prints:

```
temperature: 300 K
effective mass / electron mass: 0.20
carrier and donor density: 2.00e+19 cm^-3
static permittivity ratio: 9.0
high-frequency permittivity ratio: 4.0
optical phonon energy: 0.050 eV
short-range disorder strength: 0.040 eV^2 nm^3
thermal energy kT: 0.02585 eV
chemical potential above band edge: 0.1300 eV
zero-temperature Fermi energy: 0.1343 eV
phonon occupation: 0.1690
screening length, static: 1.520 nm
small model: asymmetry of L: 6.9e-12
small model: second eigenvalue of L: 1.6623
small model: asymmetry, balance broken: 0.1280
Boltzmann resistivity: 2.83485 mOhm cm
drift mobility: 110.09 cm^2/Vs
Hall factor at low field: 1.0030
Hall mobility: 110.41 cm^2/Vs
quotient at exact solution, rel. excess: -1.7e-13
lowest of 200 random quotients / exact: 1.000662
bound with 1 terms: 2.84399 mOhm cm, excess 0.3225 %
bound with 2 terms: 2.83992 mOhm cm, excess 0.1789 %
bound with 3 terms: 2.83741 mOhm cm, excess 0.0904 %
bound with 4 terms: 2.83536 mOhm cm, excess 0.0182 %
bound with 5 terms: 2.83517 mOhm cm, excess 0.0112 %
bound with 6 terms: 2.83511 mOhm cm, excess 0.0092 %
gap formula, 1 term: 0.009143 mOhm cm
elastic trial: direct error: -14.076 %
elastic trial: quotient error: 0.131 %
donors alone: exact 0.78382, 1-term bound 0.83767 mOhm cm
disorder alone: exact 1.56199, 1-term bound 1.59951 mOhm cm
phonons alone: exact 0.38105, 1-term bound 0.40681 mOhm cm
sum of separate resistivities: 2.72687 mOhm cm
with conserving rate 0.02 eV/hbar: 2.83739 mOhm cm
with conserving rate 0.2 eV/hbar: 2.84200 mOhm cm
with conserving rate 20 eV/hbar: 2.84397 mOhm cm
magnetic field: 10 T
rise of rho_xx in that field: 33.17 ppm
mean free path: 6.08 nm
k_F times mean free path: 5.11
bulk interference size without dephasing, 1/(k_F l)^2: 3.8 %
film thickness: 50 nm
diffuse surfaces, 3l/(8d): 4.6 %
donor cross-section, phase shifts / Born: 1.341
resistivity change from that ratio: 10.2 %
resistivity change, unscreened phonons: 28.4 %
plasma energy: 0.186 eV
nonparabolicity input: 0.30 1/eV
nonparabolic mass rise at E_F: 8.1 %
polaron mass rise alpha/6, one slow carrier in an empty band: 17.1 %
all tests passed
```
